# Racemization of tris-chelates: excess decays at twice the inversion rate: a numerical check

```python
"""
Result under test: the enantiomeric excess of a tris-chelate M(AA)3 obeys
    ee(t) = ee(0) * exp(-k_rac * t),   k_rac = 2 * k_inv.
Symbols:
    Delta, Lambda  the two mirror-image forms
    ee             (Delta - Lambda) / (Delta + Lambda)
    k_inv          one-way inversion rate constant of a single molecule
    k_rac          decay constant of ee
    k_loss         first-order decomposition constant, equal for both forms
    k_open         rate constant for reaching an achiral intermediate
    k_close        rate constant for its closing to one given form
The example uses round model parameters and the Eyring equation.
"""
from itertools import permutations, product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

KB_EV = const.k / const.e          # Boltzmann constant, eV/K
HOUR = const.hour                  # s


# ---------- stereoisomers counted by explicit enumeration ----------
def octahedral_operations(proper_only):
    """Site maps; site v lies on axis v//2, at its end v%2."""
    operations = []
    for perm in permutations(range(3)):
        parity = round(np.linalg.det(np.eye(3)[list(perm)]))
        for flips in product((0, 1), repeat=3):
            determinant = parity * (-1) ** sum(flips)
            if determinant == 1 or not proper_only:
                operations.append([2 * perm[v // 2] + ((v % 2) ^ flips[v // 2])
                                   for v in range(6)])
    return operations


def arrangements(ligand_type):
    """All ways to span cis sites; frozenset = symmetrical ligand, tuple = not."""
    found = set()
    for order in permutations(range(6)):
        pairs = [order[0:2], order[2:4], order[4:6]]
        if all(a // 2 != b // 2 for a, b in pairs):
            found.add(frozenset(ligand_type(p) for p in pairs))
    return found


def count_classes(ligand_type, proper_only):
    remaining = arrangements(ligand_type)
    operations = octahedral_operations(proper_only)
    classes = 0
    while remaining:
        seed = next(iter(remaining))
        orbit = {frozenset(ligand_type(op[v] for v in pair) for pair in seed)
                 for op in operations}
        remaining -= orbit
        classes += 1
    return classes


n_pairings = len(arrangements(frozenset))
n_sym = count_classes(frozenset, True)
n_sym_mirror = count_classes(frozenset, False)
n_unsym = count_classes(tuple, True)
n_unsym_mirror = count_classes(tuple, False)
assert (n_pairings, n_sym, n_sym_mirror) == (8, 2, 1)
assert (n_unsym, n_unsym_mirror) == (4, 2)


# ---------- rate equations ----------
def rate_matrix(k_delta_to_lambda, k_lambda_to_delta, k_loss=0.0):
    return np.array([[-k_delta_to_lambda - k_loss, k_lambda_to_delta],
                     [k_delta_to_lambda, -k_lambda_to_delta - k_loss]])


def excess(populations):
    return (populations[0] - populations[1]) / (populations[0] + populations[1])


def eyring(temperature, enthalpy, entropy):
    """Rate constant in 1/s; enthalpy in eV, entropy in eV/K."""
    free_energy = enthalpy - temperature * entropy
    return (const.k * temperature / const.h
            * np.exp(-free_energy / (KB_EV * temperature)))


T = 380.0
T_store = 300.0
dH = 1.50
dS = 0.40e-3
ee0 = 0.98
t_hold = 6.0                       # h
k_loss_s = 1.0e-6                  # 1/s
kT = KB_EV * T
k_inv_s = eyring(T, dH, dS)
k_rac_s = 2 * k_inv_s
k_inv = k_inv_s * HOUR             # 1/h
k_rac = k_rac_s * HOUR             # 1/h
k_loss = k_loss_s * HOUR           # 1/h
start = np.array([(1 + ee0) / 2, (1 - ee0) / 2])
K = rate_matrix(k_inv, k_inv)
K_loss = rate_matrix(k_inv, k_inv, k_loss)

# one-way constant from first formation of Lambda out of pure Delta
t_short = 1e-4
initial_rate = (expm(K * t_short) @ np.array([1.0, 0.0]))[1] / t_short
held = expm(K_loss * t_hold) @ start
ee_hold = excess(held)
measured_decay = -np.log(ee_hold / ee0) / t_hold
rate_ratio = measured_decay / initial_rate
assert abs(rate_ratio - 2) < 1e-4
assert abs(ee_hold - ee0 * np.exp(-k_rac * t_hold)) < 1e-10

# rotation follows the difference and therefore also feels the loss
rotation_decay = -np.log((held[0] - held[1]) / ee0) / t_hold
assert abs(rotation_decay - (k_rac + k_loss)) < 1e-10
assert abs(held.sum() - np.exp(-k_loss * t_hold)) < 1e-10

ee_target = 0.50
t_target = np.log(ee0 / ee_target) / k_rac
t_root = brentq(lambda t: excess(expm(K * t) @ start) - ee_target, 0.0, 200.0)
assert abs(t_root - t_target) < 1e-7
half_life = np.log(2) / k_rac
assert abs(excess(expm(K * half_life) @ start) - ee0 / 2) < 1e-10

# ---------- random histories of single molecules ----------
rng = np.random.default_rng(12345)
n_molecules = 200000
mean_inversions = 0.5              # k_inv * t
clock = rng.exponential(1.0, n_molecules)
inversions = np.zeros(n_molecules, dtype=int)
while np.any(clock < mean_inversions):
    active = clock < mean_inversions
    inversions[active] += 1
    clock[active] += rng.exponential(1.0, active.sum())
ee_random = np.mean(1 - 2 * (inversions % 2))
never_inverted = np.mean(inversions == 0)
ee_law = np.exp(-2 * mean_inversions)
never_law = np.exp(-mean_inversions)
ee_sigma = np.sqrt((1 - ee_law ** 2) / n_molecules)
never_sigma = np.sqrt(never_law * (1 - never_law) / n_molecules)
assert abs(ee_random - ee_law) < 5 * ee_sigma
assert abs(never_inverted - never_law) < 5 * never_sigma


# ---------- path through an achiral intermediate ----------
def intermediate_path(k_open, k_close):
    """Return decay constant of Delta-Lambda and mean time Delta -> Lambda."""
    # column order: Delta, intermediate, Lambda
    M = np.array([[-k_open, k_close, 0.0],
                  [k_open, -2 * k_close, k_open],
                  [0.0, k_close, -k_open]])
    later = expm(M) @ np.array([1.0, 0.0, 0.0])
    decay = -np.log(later[0] - later[2])
    passage = np.linalg.solve(M[:2, :2].T, -np.ones(2))[0]
    return decay, passage


decay_fast, passage_fast = intermediate_path(1.0, 500.0)
decay_slow, passage_slow = intermediate_path(1.0, 1.0)
for decay, passage, close in ((decay_fast, passage_fast, 500.0),
                              (decay_slow, passage_slow, 1.0)):
    assert abs(decay - 1.0) < 1e-9
    assert abs(passage - (2.0 + 1.0 / close)) < 1e-9


# ---------- diffusion along a twist coordinate ----------
def twist_products(barrier):
    """Slowest relaxation rate times passage time to far well and to top.

    Coordinate x: wells at -1 and +1, top at 0; barrier in units of kT.
    """
    n_nodes, step = 721, 0.005
    x = (np.arange(n_nodes) - n_nodes // 2) * step
    U = barrier * (1 - x ** 2) ** 2
    up = np.exp(-np.diff(U) / 2) / step ** 2
    down = np.exp(np.diff(U) / 2) / step ** 2
    leaving = np.zeros(n_nodes)
    leaving[:-1] += up
    leaving[1:] += down
    eigenvalues = eigh_tridiagonal(leaving, -np.ones(n_nodes - 1) / step ** 2,
                                   eigvals_only=True, select='i',
                                   select_range=(0, 1))
    Q = np.diag(-leaving) + np.diag(up, 1) + np.diag(down, -1)
    well, top, far = (int(np.argmin(abs(x - p))) for p in (-1.0, 0.0, 1.0))
    times = [np.linalg.solve(Q[:end, :end], -np.ones(end))[well]
             for end in (far, top)]
    return eigenvalues[1] * times[0], eigenvalues[1] * times[1]


far_high, top_high = twist_products(10.0)
far_low, top_low = twist_products(3.0)
assert abs(far_high - 2) < 2e-3
assert abs(top_high - 1) < 2e-3


# ---------- chiral medium: Lambda lies higher than Delta by bias ----------
def biased_medium(bias):
    k_dl = k_inv * np.exp(-bias / (2 * kT))
    k_ld = k_inv * np.exp(bias / (2 * kT))
    B = rate_matrix(k_dl, k_ld)
    final = excess(expm(B * 1000.0) @ start)
    gap_start = ee0 - final
    gap_later = excess(expm(B * 5.0) @ start) - final
    return final, -np.log(gap_later / gap_start) / 5.0, k_dl + k_ld


for bias in (0.001, 0.020):
    final, relaxation, rate_sum = biased_medium(bias)
    assert abs(final - np.tanh(bias / (2 * kT))) < 1e-9
    assert abs(relaxation - rate_sum) < 1e-8
ee_bias = biased_medium(0.001)[0]

# ---------- sizes of further neglected effects ----------
barrier_error = 0.02
barrier_factor = eyring(T, dH - barrier_error, dS) / k_inv_s
change_1K = eyring(T + 1, dH, dS) / k_inv_s - 1
log_slope = np.log(eyring(T + 0.05, dH, dS) / eyring(T - 0.05, dH, dS)) / 0.1
assert abs(log_slope - (dH + kT) / (kT * T)) < 1e-6

wavenumber = 200.0                 # 1/cm, magnitude at the barrier top
u = const.h * const.c * wavenumber * 100 / (const.k * T)
tunnel = quad(lambda e: np.exp(-e) * expit(2 * np.pi * e / u),
              -10, 40, points=[0.0], limit=200)[0]
assert abs(tunnel - (1 + u ** 2 / 24)) < 1e-3   # next term is of order u**4
lifetime = 1e-6                    # s, intermediate
intermediate_ratio = k_rac_s * lifetime

k_store = eyring(T_store, dH, dS)
half_store = np.log(2) / (2 * k_store) / const.year

# ---------- output ----------
print(f"cis pairings of six sites: {n_pairings}")
print(f"stereoisomers, symmetrical ligand: {n_sym}")
print(f"same, mirror images merged: {n_sym_mirror}")
print(f"stereoisomers, unsymmetrical ligand: {n_unsym}")
print(f"activation enthalpy: {dH:.2f} eV")
print(f"activation entropy: {dS*1e3:.2f} meV/K")
print(f"temperature: {T:.0f} K")
print(f"k_B T: {kT:.5f} eV")
print(f"activation free energy: {dH - T*dS:.3f} eV")
print(f"k_inv: {k_inv_s:.3e} 1/s")
print(f"k_rac: {k_rac_s:.3e} 1/s = {k_rac:.4f} 1/h")
print(f"ee decay constant / initial one-way rate: {rate_ratio:.4f}")
print(f"half-life of ee: {half_life:.2f} h")
print(f"initial ee: {ee0:.2f}")
print(f"initial Delta, Lambda fractions: {start[0]:.3f}, {start[1]:.3f}")
print(f"holding time: {t_hold:.1f} h")
print(f"ee after holding: {ee_hold:.4f}")
print(f"Delta fraction after holding: {(1 + ee_hold)/2:.4f}")
print(f"Lambda fraction after holding: {(1 - ee_hold)/2:.4f}")
print(f"ee if factor 2 is forgotten: {ee0*np.exp(-k_inv*t_hold):.4f}")
print(f"time to reach ee = {ee_target:.2f}: {t_root:.2f} h")
for t in (12.0, 24.0, 48.0):
    print(f"ee after {t:.0f} h: {excess(expm(K*t) @ start):.4f}")
print(f"k_inv at {T_store:.0f} K: {k_store:.2e} 1/s")
print(f"half-life of ee at {T_store:.0f} K: {half_store:.0f} years")
print(f"random histories: {n_molecules} molecules")
print(f"mean inversions per molecule: {mean_inversions:.2f}")
print(f"ee, random histories: {ee_random:.4f}")
print(f"ee, law: {ee_law:.4f}, standard error {ee_sigma:.4f}")
print(f"never inverted, random histories: {never_inverted:.4f}")
print(f"never inverted, law: {never_law:.4f}")
print(f"k_open*passage time, k_close/k_open=500: {passage_fast:.4f}")
print(f"k_open*passage time, k_close/k_open=1: {passage_slow:.4f}")
print(f"twist, 10 kT: relaxation rate*time to far well: {far_high:.4f}")
print(f"twist, 10 kT: relaxation rate*time to top: {top_high:.4f}")
print(f"twist, 3 kT: relaxation rate*time to far well: {far_low:.4f}")
print(f"k factor for barrier lower by {barrier_error:.2f} eV: {barrier_factor:.2f}")
print(f"k change for +1 K: {100*change_1K:.1f} %")
print(f"assumed k_loss: {k_loss_s:.1e} 1/s")
print(f"material lost in holding time: {100*(1 - held.sum()):.2f} %")
print(f"k_rac error if read from rotation: {100*(rotation_decay/k_rac - 1):.1f} %")
print(f"final ee for chiral bias of 1 meV: {ee_bias:.4f}")
print(f"assumed barrier wavenumber: {wavenumber:.0f} 1/cm")
print(f"tunnelling factor on k_inv: {tunnel:.4f}")
print(f"assumed intermediate lifetime: {lifetime*1e6:.0f} us")
print(f"intermediate/chelate ratio: {intermediate_ratio:.1e}")
print("all tests passed")
```

Printed output:

```
cis pairings of six sites: 8
stereoisomers, symmetrical ligand: 2
same, mirror images merged: 1
stereoisomers, unsymmetrical ligand: 4
activation enthalpy: 1.50 eV
activation entropy: 0.40 meV/K
temperature: 380 K
k_B T: 0.03275 eV
activation free energy: 1.348 eV
k_inv: 1.049e-05 1/s
k_rac: 2.097e-05 1/s = 0.0755 1/h
ee decay constant / initial one-way rate: 2.0000
half-life of ee: 9.18 h
initial ee: 0.98
initial Delta, Lambda fractions: 0.990, 0.010
holding time: 6.0 h
ee after holding: 0.6230
Delta fraction after holding: 0.8115
Lambda fraction after holding: 0.1885
ee if factor 2 is forgotten: 0.7814
time to reach ee = 0.50: 8.91 h
ee after 12 h: 0.3960
ee after 24 h: 0.1600
ee after 48 h: 0.0261
k_inv at 300 K: 4.10e-11 1/s
half-life of ee at 300 K: 268 years
random histories: 200000 molecules
mean inversions per molecule: 0.50
ee, random histories: 0.3646
ee, law: 0.3679, standard error 0.0021
never inverted, random histories: 0.6050
never inverted, law: 0.6065
k_open*passage time, k_close/k_open=500: 2.0020
k_open*passage time, k_close/k_open=1: 3.0000
twist, 10 kT: relaxation rate*time to far well: 2.0002
twist, 10 kT: relaxation rate*time to top: 1.0000
twist, 3 kT: relaxation rate*time to far well: 2.1477
k factor for barrier lower by 0.02 eV: 1.84
k change for +1 K: 13.1 %
assumed k_loss: 1.0e-06 1/s
material lost in holding time: 2.14 %
k_rac error if read from rotation: 4.8 %
final ee for chiral bias of 1 meV: 0.0153
assumed barrier wavenumber: 200 1/cm
tunnelling factor on k_inv: 1.0243
assumed intermediate lifetime: 1 us
intermediate/chelate ratio: 2.1e-11
all tests passed
```
